# Electron density induced by one volt across a high-k gate stack: test program

```python
"""Electron sheet density induced by a voltage V across a dielectric stack.

Result under test:  n = eps0 * k_ox * V / (q * EOT),
                    EOT = k_ox * sum(t_i / k_i)
n: electrons per area, V: drop across the stack alone, t_i and k_i: thickness
and relative permittivity of layer i, k_ox = 3.9, q: elementary charge.
Conditions: no charge in the stack, electrons the only channel charge.
A Schroedinger-Poisson model of a silicon film sizes what the gate voltage
must supply beyond V. It leaves out exchange and penetration into the oxide,
which together raise the density at 1 V overdrive by about 8 %.
Film units: nm, eV, electrons per nm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, spence

q, eps0 = sc.e, sc.epsilon_0
NM2_TO_CM2 = 1e14                      # 1/nm^2 -> 1/cm^2

# Chosen inputs; material parameters are rough typical values
k_ox, k_hk, k_si = 3.9, 20.0, 11.7
eot, t_il, volt = 0.9, 0.5, 1.0        # nm, nm, V
t_hk = (eot - t_il) * k_hk / k_ox      # nm
film_nm, temp, temp_hot = 6.0, 300.0, 373.0
breakdown = 10.0                       # MV/cm, rough, SiO2
n_fixed = 1e12                         # 1/cm^2, positive interface charge
acceptors = 1e18                       # 1/cm^3, heavily doped film
n_threshold = 1e11                     # 1/cm^2, threshold convention
barrier_il, barrier_hk = 3.1, 1.5      # eV above silicon band edge
mass_il, mass_hk = 0.5, 0.2            # tunnelling masses / electron mass
gate_kinetic = 5.0                     # eV, free-electron metal gate
channel_nm, velocity = 20.0, 1e5       # nm, m/s

# ---- Derived formula
cap = eps0 * k_ox / (eot * 1e-9)       # F/m^2
n_cm2 = cap * volt / q * 1e-4
field_il = volt / eot * 10             # MV/cm
field_hk = field_il * k_ox / k_hk
drop_il = field_il * t_il / 10         # V
drop_hk = field_hk * t_hk / 10


# ---- Direct Poisson solution of the layered stack
def poisson_stack(layers, bias, sheet_cm2=0.0, cells=40):
    """Layers (nm, k) from channel to gate; sheet at first inner interface.
    Returns electrons per cm^2 on the channel face and energy in J/m^2."""
    g = np.concatenate([np.full(cells, eps0 * k * cells / (t * 1e-9))
                        for t, k in layers])
    matrix = (np.diag(g[:-1] + g[1:]) - np.diag(g[1:-1], 1)
              - np.diag(g[1:-1], -1))
    rhs = np.zeros(len(g) - 1)
    rhs[-1] += g[-1] * bias
    rhs[cells - 1] += q * sheet_cm2 * 1e4
    phi = np.concatenate([[0.0], np.linalg.solve(matrix, rhs), [bias]])
    energy = 0.5 * np.sum(g * np.diff(phi) ** 2)
    return g[0] * (phi[1] - phi[0]) / q * 1e-4, energy


stack = [(t_il, k_ox), (t_hk, k_hk)]
n_poisson, energy = poisson_stack(stack, volt)
n_swapped, _ = poisson_stack(stack[::-1], volt)
assert abs(n_poisson / n_cm2 - 1) < 1e-8
assert abs(n_swapped / n_cm2 - 1) < 1e-8
assert abs(energy / (0.5 * cap * volt ** 2) - 1) < 1e-8
assert abs(drop_il + drop_hk - volt) < 1e-12

n_with_sheet, _ = poisson_stack(stack, volt, n_fixed)
shift_fixed = n_fixed * (eot - t_il) / eot
assert abs((n_with_sheet - n_poisson) / shift_fixed - 1) < 1e-6

# Same density through Hartree atomic units
bohr = sc.physical_constants["Bohr radius"][0]
hartree_ev = sc.physical_constants["Hartree energy in eV"][0]
n_au = k_ox * (volt / hartree_ev) / (4 * np.pi * eot * 1e-9 / bohr)
assert abs(n_au / (bohr * 100) ** 2 / n_cm2 - 1) < 1e-7

# ---- Silicon film: Schroedinger-Poisson with hard walls
kin = sc.hbar ** 2 / (2 * sc.m_e * q) * 1e18     # eV nm^2
coulomb = q / (eps0 * k_si) * 1e9                # eV nm
m_long, m_tran = 0.916, 0.19
# (mass across film, in-plane density-of-states mass, valleys)
ladders = [(m_long, m_tran, 2), (m_tran, np.sqrt(m_long * m_tran), 4)]


def levels(u, h, mass, count=8):
    """Lowest levels and normalized densities; u on interior points."""
    a = kin / (mass * h * h)
    e, psi = eigh_tridiagonal(u + 2 * a, np.full(len(u) - 1, -a),
                              select="i", select_range=(0, count - 1))
    return e, psi ** 2 / h


def solve_film(n_nm2, kelvin=temp, points=150):
    """Self-consistent film; band edge at the gated surface is zero."""
    kt = sc.k * kelvin / q
    z = np.linspace(0, film_nm, points + 2)
    h = z[1]
    u = np.zeros_like(z)
    for _ in range(600):
        sols = [levels(u[1:-1], h, lad[0]) for lad in ladders]
        e = np.concatenate([s[0] for s in sols])
        shape = np.hstack([s[1] for s in sols])
        dos = np.concatenate([np.full(len(s[0]), lad[2] * lad[1])
                              for s, lad in zip(sols, ladders)])
        dos = dos / (2 * np.pi * kin)

        def filling(mu):
            return dos * kt * np.logaddexp(0, (mu - e) / kt)

        mu = brentq(lambda m: filling(m).sum() - n_nm2,
                    e.min() - 2, e.min() + 3, xtol=1e-13)
        occ = filling(mu)
        rho = np.concatenate([[0.0], shape @ occ, [0.0]])
        below = cumulative_trapezoid(rho, z, initial=0)
        u_new = coulomb * cumulative_trapezoid(below[-1] - below, z,
                                               initial=0)
        change = np.max(np.abs(u_new - u))
        if change < 1e-7:
            break
        u = u + 0.25 * (u_new - u)
    else:
        raise RuntimeError("film iteration did not converge")
    omega = np.sum(dos * kt ** 2 * spence(1 + np.exp((mu - e) / kt)))
    free = mu * n_nm2 + omega - 0.5 * trapezoid(rho * u, z)
    return dict(mu=mu, e0=sols[0][0][0], e0_other=sols[1][0][0], z=z, u=u,
                depth=trapezoid(z * rho, z) / n_nm2, free=free, kt=kt,
                share=occ[:8].sum() / n_nm2)


# Level solver against the Airy levels of a triangular well
h_test = film_nm / 151
z_test = h_test * np.arange(1, 151)
slope = 0.2                                       # eV/nm
airy = -ai_zeros(2)[0] * (kin / m_long * slope ** 2) ** (1 / 3)
numeric = levels(slope * z_test, h_test, m_long)[0][:2]
assert np.max(np.abs(numeric / airy - 1)) < 5e-3  # grid error of order h^2

n_nm2 = n_cm2 / NM2_TO_CM2
film = solve_film(n_nm2)
fine = solve_film(n_nm2, points=300)
assert abs(film["mu"] - fine["mu"]) < 3e-3        # grid error, eV
film_drop = coulomb * n_nm2 * film["depth"]
assert abs(film["u"][-1] / film_drop - 1) < 1e-3
# Fermi level must equal the density derivative of the free energy
step = 0.02 * n_nm2
slope_free = (solve_film(n_nm2 + step)["free"]
              - solve_film(n_nm2 - step)["free"]) / (2 * step)
assert abs(slope_free - film["mu"]) < 2e-4

# Gate voltage beyond the drop across the stack, counted from threshold
nth = n_threshold / NM2_TO_CM2
mu_th = solve_film(nth)["mu"]
channel_part = film["mu"] - mu_th
overdrive_full = (n_nm2 - nth) / n_nm2 * volt + channel_part
n_over = brentq(lambda n: (n - nth) / n_nm2 * volt
                + solve_film(n)["mu"] - mu_th - 1.0,
                0.02, n_nm2, xtol=1e-6) * NM2_TO_CM2
hot_shift = solve_film(n_nm2, temp_hot)["mu"] - film["mu"]

# ---- Tunnelling from the lowest subband
slabs = 400
energy0 = film["e0"]
x_il = (np.arange(slabs) + 0.5) * t_il / slabs
x_hk = (np.arange(slabs) + 0.5) * t_hk / slabs
height = np.concatenate([barrier_il - drop_il * x_il / t_il,
                         barrier_hk - drop_il - drop_hk * x_hk / t_hk])
mass = np.repeat([mass_il, mass_hk], slabs)
width = np.repeat([t_il / slabs, t_hk / slabs], slabs)
kappa = np.sqrt(mass * np.maximum(height - energy0, 0) / kin)
t_wkb = np.exp(-2 * np.sum(kappa * width))

# Full transmission through the same barrier, matched slab by slab
v_gate = np.sqrt(gate_kinetic / kin)
v_si = np.sqrt(m_long * energy0 / kin) / m_long
psi, flux = 1.0 + 0j, 1j * v_gate
for v, m, d in zip(height[::-1], mass[::-1], width[::-1]):
    kap = np.sqrt(m * (v - energy0) / kin + 0j)
    c, s = np.cosh(kap * d), np.sinh(kap * d)
    psi, flux = psi * c - m / kap * flux * s, flux * c - kap / m * psi * s
t_full = v_gate / v_si / abs((psi + flux / (1j * v_si)) / 2) ** 2
assert abs(np.log10(t_full / t_wkb)) < 1  # WKB omits the prefactor

dz = film_nm / 60000
z_mid = (np.arange(60000) + 0.5) * dz
excess = energy0 - np.interp(z_mid, film["z"], film["u"])
turning = np.argmax(excess <= 0) if np.any(excess <= 0) else len(excess)
speed = np.sqrt(2 * q * excess[:turning] / (m_long * sc.m_e))
bounce = 2 * np.sum(dz * 1e-9 / speed)
escape = bounce / t_wkb
leak = q * n_cm2 / escape
transit = channel_nm * 1e-9 / velocity
assert escape > 10 * transit              # source refills faster than loss

n_doping = acceptors * film_nm * 1e-7


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("EOT", eot, "nm")
show("Drop across stack", volt, "V")
show("SiO2 thickness", t_il, "nm")
show("SiO2 relative permittivity", k_ox, "", ".1f")
show("HfO2 relative permittivity (rough)", k_hk, "", ".1f")
show("HfO2 thickness", t_hk, "nm")
show("Physical stack thickness", t_il + t_hk, "nm")
show("Capacitance per area", cap * 100, "uF/cm2")
show("Sheet charge", cap * volt * 100, "uC/cm2")
show("Electron density, formula", n_cm2, "cm^-2", ".4e")
show("Electron density, Poisson solution", n_poisson, "cm^-2", ".4e")
show("Electron density, atomic units", n_au, "bohr^-2", ".4e")
show("SiO2 field", field_il, "MV/cm", ".2f")
show("HfO2 field", field_hk, "MV/cm", ".2f")
show("SiO2 drop", drop_il, "V")
show("HfO2 drop", drop_hk, "V")
show("Breakdown field SiO2 (rough input)", breakdown, "MV/cm", ".0f")
show("SiO2 field / breakdown field", field_il / breakdown, "", ".2f")
show("Interface charge (input)", n_fixed, "cm^-2", ".1e")
show("Electrons added by it", shift_fixed, "cm^-2", ".2e")
show("Relative change", 100 * shift_fixed / n_cm2, "%", ".1f")
show("Film thickness", film_nm, "nm", ".1f")
show("Acceptors in doped film (input)", acceptors, "cm^-3", ".1e")
show("Electrons replaced by acceptors", n_doping, "cm^-2", ".2e")
show("Relative loss", 100 * n_doping / n_cm2, "%", ".1f")
show("Temperature", temp, "K", ".0f")
show("Thermal energy kT", film["kt"], "eV", ".4f")
show("Mean electron depth", film["depth"], "nm")
show("Depth as SiO2 equivalent", film["depth"] * k_ox / k_si, "nm")
show("Potential drop in film", film_drop, "V")
show("Lowest subband above surface band edge", energy0, "eV")
show("Lowest subband, other ladder", film["e0_other"], "eV")
show("Share of electrons in twofold valleys", film["share"])
show("Fermi level above surface band edge", film["mu"], "eV")
show("(Fermi level - lowest subband)/kT",
     (film["mu"] - energy0) / film["kt"], "", ".2f")
show("Threshold density (convention)", n_threshold, "cm^-2", ".1e")
show("Fermi level at threshold", mu_th, "eV")
show("Channel part of gate voltage", channel_part, "V")
show("Overdrive needed for 1 V across stack", overdrive_full, "V")
show("Density at 1 V overdrive", n_over, "cm^-2", ".3e")
show("Ratio to density at 1 V across stack", n_over / n_cm2)
show("Hot temperature", temp_hot, "K", ".0f")
show("Fermi-level shift on heating, fixed n", 1000 * hot_shift, "meV", ".1f")
show("Barrier SiO2 (rough input)", barrier_il, "eV", ".1f")
show("Barrier HfO2 (rough input)", barrier_hk, "eV", ".1f")
show("Tunnelling mass SiO2 (rough input)", mass_il, "m_e", ".1f")
show("Tunnelling mass HfO2 (rough input)", mass_hk, "m_e", ".1f")
show("WKB transmission", t_wkb, "", ".1e")
show("Transfer-matrix transmission", t_full, "", ".1e")
show("Bounce time in well", bounce * 1e15, "fs", ".1f")
show("Escape time", escape, "s", ".1e")
show("Leakage current density, order uncertain", leak, "A/cm2", ".0e")
show("Channel length (input)", channel_nm, "nm", ".0f")
show("Carrier velocity (rough input)", velocity, "m/s", ".0e")
show("Channel transit time", transit, "s", ".1e")
show("Transit time / escape time", transit / escape, "", ".1e")
print("OK")
```

Output:

```
EOT: 0.900 nm
Drop across stack: 1.000 V
SiO2 thickness: 0.500 nm
SiO2 relative permittivity: 3.9
HfO2 relative permittivity (rough): 20.0
HfO2 thickness: 2.051 nm
Physical stack thickness: 2.551 nm
Capacitance per area: 3.837 uF/cm2
Sheet charge: 3.837 uC/cm2
Electron density, formula: 2.3948e+13 cm^-2
Electron density, Poisson solution: 2.3948e+13 cm^-2
Electron density, atomic units: 6.7060e-04 bohr^-2
SiO2 field: 11.11 MV/cm
HfO2 field: 2.17 MV/cm
SiO2 drop: 0.556 V
HfO2 drop: 0.444 V
Breakdown field SiO2 (rough input): 10 MV/cm
SiO2 field / breakdown field: 1.11
Interface charge (input): 1.0e+12 cm^-2
Electrons added by it: 4.44e+11 cm^-2
Relative change: 1.9 %
Film thickness: 6.0 nm
Acceptors in doped film (input): 1.0e+18 cm^-3
Electrons replaced by acceptors: 6.00e+11 cm^-2
Relative loss: 2.5 %
Temperature: 300 K
Thermal energy kT: 0.0259 eV
Mean electron depth: 1.372 nm
Depth as SiO2 equivalent: 0.457 nm
Potential drop in film: 0.508 V
Lowest subband above surface band edge: 0.368 eV
Lowest subband, other ladder: 0.499 eV
Share of electrons in twofold valleys: 0.763
Fermi level above surface band edge: 0.473 eV
(Fermi level - lowest subband)/kT: 4.06
Threshold density (convention): 1.0e+11 cm^-2
Fermi level at threshold: -0.100 eV
Channel part of gate voltage: 0.573 V
Overdrive needed for 1 V across stack: 1.569 V
Density at 1 V overdrive: 1.408e+13 cm^-2
Ratio to density at 1 V across stack: 0.588
Hot temperature: 373 K
Fermi-level shift on heating, fixed n: -4.7 meV
Barrier SiO2 (rough input): 3.1 eV
Barrier HfO2 (rough input): 1.5 eV
Tunnelling mass SiO2 (rough input): 0.5 m_e
Tunnelling mass HfO2 (rough input): 0.2 m_e
WKB transmission: 1.4e-05
Transfer-matrix transmission: 2.1e-05
Bounce time in well: 17.6 fs
Escape time: 1.2e-09 s
Leakage current density, order uncertain: 3e+03 A/cm2
Channel length (input): 20 nm
Carrier velocity (rough input): 1e+05 m/s
Channel transit time: 2.0e-13 s
Transit time / escape time: 1.6e-04
OK
```
